# First-order quadrupolar satellites and their powder singularities

## Question

A nucleus of spin $I\ge 1$ and electric quadrupole moment $Q$ sits in a static field $B_0$ and an electric field gradient.

(a) Derive the frequencies and relative intensities of the lines $m-1\leftrightarrow m$ to first order in the quadrupole coupling.

(b) For an axial gradient, derive the powder line shape of each satellite and locate its singularities.

(c) Apply the results to the $^{69}$Ga and $^{75}$As triplets of a model of biaxially strained GaAs.

## Premises and conventions

1. The field lies along the laboratory axis $z$, and $\gamma>0$. With $\nu_0=\gamma B_0/2\pi$ the Zeeman term is $H_Z=-h\nu_0 I_z$. Spin operators are dimensionless.
2. The gradient tensor $V_{ab}$ is symmetric and traceless. The quadrupole term is
$$H_Q=\frac{eQ}{6I(2I-1)}\sum_{a,b}V_{ab}\left[\tfrac32(I_aI_b+I_bI_a)-\delta_{ab}I(I+1)\right].$$
3. The principal axes $X,Y,Z$ are labelled so that $|V_{ZZ}|\ge|V_{YY}|\ge|V_{XX}|$. The parameters are
$$C_Q=\frac{eQV_{ZZ}}{h},\qquad \eta=\frac{V_{XX}-V_{YY}}{V_{ZZ}},\qquad \nu_Q=\frac{3C_Q}{2I(2I-1)}.$$
Here $C_Q$ and $\nu_Q$ are frequencies and carry the sign of $QV_{ZZ}$.
4. $|\nu_Q|\ll\nu_0$, and energies are kept to first order in $H_Q$.
5. A weak radio-frequency field along $x$ drives the transitions, and all pairs of adjacent levels have the same population difference.
6. In the powder all orientations of the principal axes are equally probable, and each line is sharp.

## Solution (a): line positions and intensities

**Step 1. Diagonal elements.** The Zeeman levels are non-degenerate, so the first-order energy is $\langle m|H_Q|m\rangle$. The operators $I_xI_z+I_zI_x$ and $I_yI_z+I_zI_y$ change $m$ by $\pm1$, and $I_xI_y+I_yI_x=(I_+^2-I_-^2)/2i$ changes it by $\pm2$. Their diagonal elements vanish. For the squares,
$$\langle I_z^2\rangle=m^2,\qquad \langle I_x^2\rangle=\langle I_y^2\rangle=\tfrac12[I(I+1)-m^2].$$
The bracket in $H_Q$ therefore has the diagonal element $3m^2-I(I+1)$ for $a=b=z$, and $-\frac12[3m^2-I(I+1)]$ for $a=b=x$ and for $a=b=y$. Since $V_{xx}+V_{yy}=-V_{zz}$, the sum is
$$\left[V_{zz}-\tfrac12(V_{xx}+V_{yy})\right][3m^2-I(I+1)]=\tfrac32V_{zz}[3m^2-I(I+1)].$$
Hence
$$E_m^{(1)}=\frac{eQV_{zz}}{4I(2I-1)}\,[3m^2-I(I+1)].$$

**Step 2. Gradient along the field.** In the principal frame the field direction is
$$\mathbf n=(\sin\theta\cos\phi,\ \sin\theta\sin\phi,\ \cos\theta).$$
Zero trace and the definition of $\eta$ give
$$V_{XX}=-\tfrac12(1-\eta)V_{ZZ},\qquad V_{YY}=-\tfrac12(1+\eta)V_{ZZ}.$$
Therefore
$$V_{zz}=\mathbf n\cdot V\cdot\mathbf n=V_{ZZ}\left[\cos^2\theta-\tfrac12\sin^2\theta+\tfrac{\eta}{2}\sin^2\theta(\cos^2\phi-\sin^2\phi)\right]=\tfrac12V_{ZZ}\,f,$$
$$f(\theta,\phi)=3\cos^2\theta-1+\eta\sin^2\theta\cos2\phi.$$

**Step 3. Frequencies.** From the definition of $\nu_Q$, $C_Q/[8I(2I-1)]=\nu_Q/12$. The energies become
$$\frac{E_m}{h}=-\nu_0m+\frac{\nu_Q}{12}f\,[3m^2-I(I+1)].$$
The line between $m$ and $m-1$ lies at $(E_{m-1}-E_m)/h$. With $(m-1)^2-m^2=-2(m-\frac12)$,
$$\boxed{\nu_{m,m-1}=\nu_0-\frac{\nu_Q}{2}\left(m-\tfrac12\right)\left(3\cos^2\theta-1+\eta\sin^2\theta\cos2\phi\right)}$$
For half-integer $I$ the central line, $m=\frac12$, has no first-order shift. The lines $m$ and $1-m$ have opposite shifts, because $(1-m)-\frac12=-(m-\frac12)$.

**Step 4. Intensities.** By premise 5 the intensity is proportional to $|\langle m|I_x|m-1\rangle|^2$. Since $I_x=(I_++I_-)/2$,
$$W_m=4|\langle m|I_x|m-1\rangle|^2=I(I+1)-m(m-1).$$
Replacing $m$ by $1-m$ leaves $W_m$ unchanged, so paired satellites are equally intense.

For $I=\frac32$, where $\nu_Q=C_Q/2$, the result is a triplet:

| Line $m\leftrightarrow m-1$ | Offset from $\nu_0$ | $W_m$ |
|---|---|---|
| $\frac32\leftrightarrow\frac12$ | $-\frac12\nu_Qf$ | 3 |
| $\frac12\leftrightarrow-\frac12$ | $0$ | 4 |
| $-\frac12\leftrightarrow-\frac32$ | $+\frac12\nu_Qf$ | 3 |

## Solution (b): powder singularities for $\eta=0$

**Step 5. Distribution of the angular factor.** Let $u=\cos\theta$ and $x=3u^2-1$. The solid-angle element is proportional to $\sin\theta\,d\theta$, so $u$ is uniformly distributed. Because $x$ is even in $u$, the interval $0\le u\le1$ suffices, with unit density. There $x$ rises monotonically from $-1$ to $2$, and
$$p(x)=\frac{du}{dx}=\frac1{6u}=\frac{1}{2\sqrt{3(x+1)}},\qquad -1<x\le2.$$

**Step 6. Line shape.** For a satellite put $a_m=\frac12\nu_Q(m-\frac12)\ne0$. Its offset is $\Delta=\nu-\nu_0=-a_mx$. Changing variable from $x$ to $\Delta$ gives the normalised shape
$$g_m(\Delta)=\frac{1}{2|a_m|\sqrt{3(1-\Delta/a_m)}},\qquad -1<-\frac{\Delta}{a_m}\le2,$$
and $g_m=0$ outside this interval. In the spectrum it has weight $W_m$.

**Step 7. Singularities.** There are two edges.

- At $x=-1$, or $\theta=\pi/2$, the density diverges as an inverse square root. This is the horn, at $\Delta=a_m$. It is integrable: the fraction of orientations with $-1<x<-1+s$ is $\sqrt{s/3}$ for $0\le s\le3$.
- At $x=2$, or $\theta=0$, the density drops from $p=\frac16$ to zero. This is the step, at $\Delta=-2a_m$.

The satellites $m$ and $1-m$ are mirror images about $\nu_0$. Each pair therefore has
$$\boxed{\Delta_{\rm horn}=\pm\frac{|\nu_Q|}{2}\left|m-\tfrac12\right|,\qquad \Delta_{\rm step}=\pm|\nu_Q|\left|m-\tfrac12\right|}$$

For $I=1$, $|m-\frac12|=\frac12$ and $\nu_Q=\frac32C_Q$. The horns lie at $\pm|\nu_Q|/4$, and their separation is $|\nu_Q|/2=\frac34|C_Q|$.

For $I=\frac32$, $|m-\frac12|=1$. The horns are separated by $|\nu_Q|=\frac12|C_Q|$ and the steps by $2|\nu_Q|=|C_Q|$.

## Solution (c): the triplets of a strained film

**Step 8. Gradient from biaxial strain.** Take a zinc-blende film with a (001) surface, $Z$ along its normal and $X,Y$ along the in-plane cubic axes. The strain is $\epsilon_{XX}=\epsilon_{YY}=\epsilon_\parallel$ and $\epsilon_{ZZ}=\epsilon_\perp$, without shear. Both sublattice sites have tetrahedral symmetry before straining. A symmetric tensor with that symmetry is a multiple of the identity, and zero trace makes it vanish.

The strain preserves the fourfold rotation-reflection axis along $Z$ at each site. The gradient is then diagonal with $V_{XX}=V_{YY}$, so $\eta=0$ and the film normal is the principal axis.

Assume a response linear in strain. Cubic symmetry gives
$$V_{ZZ}=S_{11}\epsilon_\perp+2S_{12}\epsilon_\parallel.$$
For a strain with $\epsilon_{ZZ}$ as its sole component, the trace of $V$ is $(S_{11}+2S_{12})\epsilon_{ZZ}$. It must vanish, so $S_{12}=-S_{11}/2$, and
$$V_{ZZ}=S_{11}(\epsilon_\perp-\epsilon_\parallel),\qquad C_Q=\kappa(\epsilon_\perp-\epsilon_\parallel),\qquad \kappa=\frac{eQS_{11}}{h}.$$

**Step 9. Numbers.** Both nuclei have $I=\frac32$. The model assumes the following parameters:

- strains $\epsilon_\parallel=$ −0.05 % and $\epsilon_\perp=$ 0.05 %;
- responses $\kappa=$ −100 MHz for $^{69}$Ga and 200 MHz for $^{75}$As;
- Larmor frequencies $\nu_0=$ 70 MHz for $^{69}$Ga and 50 MHz for $^{75}$As.

The strain difference is 0.100 %. For $^{75}$As this gives $C_Q=$ 200 kHz and $\nu_Q=C_Q/2=$ 100 kHz.

First let the normal of a single film make an angle of 30° with the field. Then $f=3\cos^2\theta-1=$ 1.25, and the satellite offsets are $\mp\frac12\nu_Qf$. Next consider flakes of the same film with isotropically distributed normals. Their horns and steps follow from Step 7.

| Quantity (kHz) | $^{69}$Ga | $^{75}$As |
|---|---|---|
| $C_Q$ | −100 | 200 |
| $\nu_Q$ | −50 | 100 |
| Film, offset of $\frac32\leftrightarrow\frac12$ | 31.25 | −62.50 |
| Film, offset of $-\frac12\leftrightarrow-\frac32$ | −31.25 | 62.50 |
| Flakes, horns at $\pm$ | 25 | 50 |
| Flakes, steps at $\pm$ | 50 | 100 |

The opposite signs of $\kappa$ exchange the sides on which the $\frac32\leftrightarrow\frac12$ lines appear. The satellite positions as a set depend on $|\nu_Q|$, because the two offsets are equal and opposite.

**Step 10. Check against the full Hamiltonian.** The ratio $|\nu_Q|/\nu_0$ is 7.14 × 10⁻⁴ for $^{69}$Ga and 0.00200 for $^{75}$As, consistent with premise 4. For the tilted film, $H_Z+H_Q$ in units of $h\nu_0$ is the $4\times4$ matrix
$$-I_z+\frac{\nu_Q}{6\nu_0}\left[3(I_z\cos\theta+I_x\sin\theta)^2-\tfrac{15}{4}\right].$$
Its eigenvalues give the separation $\nu_{-1/2,-3/2}-\nu_{3/2,1/2}$ as −62.50 kHz for $^{69}$Ga and 125.0 kHz for $^{75}$As. The first-order result $\nu_Qf$ is −62.50 kHz and 125.0 kHz, respectively.

**Result for the model:** the powder horn separation is 50 kHz for $^{69}$Ga and 100 kHz for $^{75}$As.